# Flat Concentration Structure Factor of a Randomly Occupied Disordered Network

Take 480 cation sites of a disordered network and make each one indium with probability 0.6 and gallium otherwise, by independent draws. There is no chemical order of any kind. Yet the concentration structure factor of one such arrangement, evaluated at five wavevectors near the main peak of the network's structure factor, came out as 0.156, 0.145, 0.057, 0.103 and 0.396. Without knowing what randomness should give, one could read the last value as clustering and the third as ordering. One could also suspect that the network, whose own structure factor varies strongly with wavevector, has imprinted itself on the chemical signal. The theorem below supplies the missing baseline, and the propositions after it say how far a sample may depart from it, and why.

## Setting and assumptions

Let \(N\) sites have positions \(\mathbf r_1,\dots,\mathbf r_N\). Put \(x_j=1\) if site \(j\) holds species A and \(x_j=0\) if it holds B. The assumptions are:

1. The positions do not depend on the occupations.
2. The occupations of different sites are independent.
3. Every site has the same probability \(c\) of holding A.
4. Angle brackets denote the average over occupations.
5. Concentration deviations are measured from \(c\), not from the fraction of A found in one sample.

Nothing is assumed about the arrangement of sites. Write

\[
e_j=e^{-i\mathbf q\cdot\mathbf r_j},\qquad \rho_{\mathbf q}=\sum_j e_j,\qquad S(\mathbf q)=\frac{|\rho_{\mathbf q}|^2}{N},\qquad s=c(1-c).
\]

Here \(S(\mathbf q)\) is the structure factor of the bare network. The species amplitudes are \(n_A=\sum_j x_je_j\) and \(n_B=\sum_j(1-x_j)e_j\). The Bhatia-Thornton concentration amplitude and structure factor are

\[
C(\mathbf q)=(1-c)\,n_A-c\,n_B,\qquad S_{cc}(\mathbf q)=\frac1N\langle|C(\mathbf q)|^2\rangle .
\]

In this normalization \(S_{cc}\) is not divided by \(c(1-c)\).

## The theorem

**Lemma 1.** With \(\delta_j=x_j-c\), the amplitude is \(C(\mathbf q)=\sum_j\delta_je_j\).

*Proof.* The coefficient of \(e_j\) in \(C\) is \((1-c)x_j-c(1-x_j)=x_j-cx_j-c+cx_j=x_j-c\). ∎

**Lemma 2.** \(\langle\delta_j\rangle=0\) and \(\langle\delta_i\delta_j\rangle=s\,\delta_{ij}\), where \(\delta_{ij}\) with two indices is the Kronecker symbol.

*Proof.* The deviation equals \(1-c\) with probability \(c\) and \(-c\) with probability \(1-c\). Its mean is \(c(1-c)-(1-c)c=0\). Its mean square is \(c(1-c)^2+(1-c)c^2=c(1-c)\). For \(i\ne j\), independence gives \(\langle\delta_i\delta_j\rangle=\langle\delta_i\rangle\langle\delta_j\rangle=0\). ∎

**Theorem.** Under assumptions 1 to 5, \(S_{cc}(\mathbf q)=c(1-c)\) for every \(N\), every network and every \(\mathbf q\).

*Proof.* By Lemma 1, and because the fixed phases can be taken out of the average,

\[
S_{cc}=\frac1N\sum_{i,j}\langle\delta_i\delta_j\rangle e_ie_j^*
=\frac1N\sum_j s\,|e_j|^2=\frac{Ns}{N}=s .
\]

Lemma 2 removed the terms with \(i\ne j\), and \(|e_j|=1\) did the rest. ∎

The network can enter only through the phase difference between two different sites. Independence gives every such pair zero weight, so each site scatters alone. A crystal and a glass therefore share the same value. If a randomly mixed film crystallizes and its cations remain randomly mixed on the new sites, \(S_{cc}\) stays at \(c(1-c)\) while \(S(\mathbf q)\) changes.

The value vanishes for \(c\to0\) and \(c\to1\), where no contrast is left, and is largest, \(1/4\), at \(c=1/2\). In the dilute limit \(s\approx c\): each rare atom is an isolated scatterer. At \(\mathbf q=0\), \(C=N(\bar x-c)\), where \(\bar x\) is the fraction of A in the sample. The theorem then reads \(N\langle(\bar x-c)^2\rangle=c(1-c)\), the binomial law for composition fluctuations.

**Corollary.** If A and B scatter with real amplitudes \(b_A\) and \(b_B\), and \(\bar b=cb_A+(1-c)b_B\), \(\Delta b=b_A-b_B\), the mean cation intensity per site is

\[
\frac{\langle I\rangle}{N}=\bar b^{\,2}S(\mathbf q)+(\Delta b)^2c(1-c).
\]

*Proof.* Site \(j\) scatters with \(b_B+\Delta b\,x_j=\bar b+\Delta b\,\delta_j\), so the total amplitude is \(\bar b\rho_{\mathbf q}+\Delta b\,C\). In its squared modulus the cross term is \(2\bar b\,\Delta b\,\mathrm{Re}\langle\rho_{\mathbf q}^*C\rangle\), which vanishes because \(\langle C\rangle=0\). ∎

The vanishing quantity \(S_{NC}=\mathrm{Re}\langle\rho_{\mathbf q}^*C\rangle/N\) is the number-concentration structure factor. The network shows in the first term of the intensity, and the chemical disorder is a background that depends on \(\mathbf q\) only through \(\Delta b\).

## Which concentration, and which ensemble

**Proposition 1.** If deviations are taken from the sample's own fraction \(\bar x\), the average becomes \(s[1-S(\mathbf q)/N]\). If instead the number of A atoms is fixed at \(Nc\), with all arrangements equally likely, it becomes \(s\,\frac{N}{N-1}[1-S(\mathbf q)/N]\).

*Proof.* In the first case \(x_j-\bar x=\delta_j-\frac1N\sum_k\delta_k\), so the amplitude is \(\sum_j\delta_j(e_j-\rho_{\mathbf q}/N)\). Lemma 2 gives

\[
\frac sN\sum_j\left|e_j-\frac{\rho_{\mathbf q}}N\right|^2
=\frac sN\left(N-\frac{2|\rho_{\mathbf q}|^2}{N}+\frac{|\rho_{\mathbf q}|^2}{N}\right)
=s\left(1-\frac{S(\mathbf q)}N\right).
\]

In the second case \(\langle\delta_j^2\rangle=s\) still holds, but \(\sum_j\delta_j=0\). Multiplying this sum by \(\delta_i\) and averaging gives \(s+(N-1)\langle\delta_i\delta_j\rangle=0\), so each pair has covariance \(-s/(N-1)\). The pair phases sum to \(|\rho_{\mathbf q}|^2-N\), hence

\[
S_{cc}=\frac sN\left[N-\frac{|\rho_{\mathbf q}|^2-N}{N-1}\right]
=\frac sN\,\frac{N^2-|\rho_{\mathbf q}|^2}{N-1}
=\frac{sN}{N-1}\left(1-\frac{S(\mathbf q)}N\right).\ ∎
\]

For a disordered network in a periodic box, at the nonzero wavevectors the box allows, \(S(\mathbf q)\) is of order one and the correction is of order \(1/N\). A finite sample with sharp edges adds a shape term \(N|F(\mathbf q)|^2\) to \(S\), where \(F\) is the normalized Fourier transform of the sample shape. For a sphere of radius \(R\), \(|F|^2\) falls on average only as \((qR)^{-4}\), so the correction is of order \(1/N\) only once \((qR)^4\) exceeds \(N\). At \(\mathbf q=0\), and at a Bragg vector of a crystal with one site per cell, all phases agree, \(S=N\), and both expressions vanish. The value \(c(1-c)\) at these wavevectors therefore depends on assumptions 2 and 5.

## One sample is not the average

**Proposition 2.** The intensity \(J=|C|^2/N\) of one configuration has variance

\[
\mathrm{Var}\,J=s^2\left[1+\frac{S(2\mathbf q)}N\right]+\frac{s(1-6s)}N .
\]

*Proof.* Expand \(\langle|C|^4\rangle=\sum_{ijkl}\langle\delta_i\delta_j\delta_k\delta_l\rangle e_ie_j^*e_ke_l^*\). An index that occurs once gives zero, so the indices must agree in pairs. The pairings \(i=j,\,k=l\) and \(i=l,\,j=k\) each give \(s^2N^2\). The pairing \(i=k,\,j=l\) gives \(s^2|\rho_{2\mathbf q}|^2\). The \(N\) terms with all indices equal have been counted three times with weight \(s^2\), whereas their weight is

\[
m_4=c(1-c)^4+(1-c)c^4=s[(1-c)^3+c^3]=s(1-3s).
\]

The correction is \(N(m_4-3s^2)=Ns(1-6s)\). Dividing by \(N^2\) and subtracting \(\langle J\rangle^2=s^2\) gives the result. ∎

At a generic wavevector of a large disordered network, the standard deviation is thus as large as the mean. A larger sample does not cure this at a single wavevector, although it offers more independent wavevectors within a band of given width. Averaging over \(M\) uncorrelated intensities reduces the relative error to about \(1/\sqrt M\), so 5 % precision needs \(M=1/0.05^2=400\). This accounts for the scattered values quoted at the start.

## What happens when an assumption fails

**Proposition 3 (unequal sites).** If site \(j\) holds A with probability \(p_j\), independently, and the mean of \(p_j\) is \(c\), then

\[
S_{cc}=s-\sigma_p^2+\frac1N\left|\sum_j(p_j-c)e_j\right|^2,\qquad \sigma_p^2=\frac1N\sum_j(p_j-c)^2 .
\]

*Proof.* Split \(x_j-c=(x_j-p_j)+(p_j-c)\). The first part has zero mean and is independent between sites, so it contributes \(\frac1N\sum_jp_j(1-p_j)\). The second part is fixed and contributes the squared modulus; the cross terms average to zero. Finally \(\frac1N\sum_jp_j(1-p_j)=c-(c^2+\sigma_p^2)=s-\sigma_p^2\). ∎

**Proposition 4 (interacting species).** Let the random weight be multiplied by \(e^{-H/k_BT}\), with \(H=w\sum\delta_i\delta_j\) over neighbour pairs, each counted once. To first order in \(w/k_BT\),

\[
S_{cc}=s\left[1-\frac{w}{k_BT}\,s\,g(\mathbf q)\right],\qquad
g(\mathbf q)=\frac1N\sum_{(i,j)}\cos\mathbf q\cdot(\mathbf r_i-\mathbf r_j),
\]

where \((i,j)\) runs over ordered neighbour pairs.

*Proof.* Let the subscript 0 denote the random average. Since \(\langle H\rangle_0=0\), expanding weight and normalization gives \(\langle X\rangle=\langle X\rangle_0-\langle XH\rangle_0/k_BT\). For \(X=\delta_i^2\), every term of \(H\) contains a site other than \(i\) once, and the correction vanishes. For \(X=\delta_i\delta_j\) with \(i\neq j\), only the term of \(H\) with the same pair survives, giving \(-ws^2/k_BT\) if the two are neighbours. Summing with the phases gives \(-ws^2g/k_BT\); the sine parts cancel between \((i,j)\) and \((j,i)\). ∎

Positive \(w\) penalizes like neighbours. As \(q\to0\), \(g\) tends to the mean coordination number, so to this order positive \(w\) lowers \(S_{cc}\) there and negative \(w\), which favours clustering, raises it.

**Proposition 5 (size effect).** Let an atom on site \(k\) push its neighbours, so that \(\mathbf r_j\to\mathbf r_j+\mathbf u_j\), \(\mathbf u_j=a\sum_k\delta_k\hat{\mathbf e}_{jk}\), with \(\hat{\mathbf e}_{jk}\) the unit vector from neighbour \(k\) to \(j\). Then \(S_{cc}\) has no term linear in \(a\), while to first order

\[
S_{NC}=-\frac{as}{N}\sum_{(i,j)}(\mathbf q\cdot\hat{\mathbf e}_{ij})\sin\mathbf q\cdot(\mathbf r_i-\mathbf r_j).
\]

*Proof.* The linear term of \(S_{cc}\) contains \(\langle\delta_i\delta_j\,\mathbf q\cdot(\mathbf u_i-\mathbf u_j)\rangle\). It vanishes for \(i=j\) because the displacements cancel. For \(i\ne j\) it involves \(\langle\delta_i\delta_j\delta_k\rangle\), in which at least one index occurs once, so it is zero. In \(S_{NC}\) the linear term is the real part of

\[
\frac iN\sum_{i,j}\langle\delta_j\,\mathbf q\cdot(\mathbf u_i-\mathbf u_j)\rangle e^{i\mathbf q\cdot(\mathbf r_i-\mathbf r_j)} .
\]

A site does not push itself, so \(\langle\delta_j\mathbf u_j\rangle=0\), while \(\langle\delta_j\mathbf u_i\rangle=as\,\hat{\mathbf e}_{ij}\) for neighbours. The real part of \(ie^{i\theta}\) is \(-\sin\theta\). ∎

The size difference thus appears first in the number-concentration term, which the Corollary had set to zero.

## Example: a model cation network

The parameters are rough typical values for amorphous indium gallium oxide, with A = In, B = Ga and \(c=0.6\), so that \(s=0.6\times0.4=0.24\). In a periodic cube of side 2.52 nm, 480 random points (30 nm⁻³) were pushed apart until no pair was closer than 0.30 nm. Sites within 0.40 nm count as neighbours, which gives a mean coordination of 7.9. Wavevectors allowed by the box were grouped into three bands: low (2.5–4.3 nm⁻¹, all 13 vectors), peak (around 25.5 nm⁻¹, the highest 1 nm⁻¹ shell of a broad maximum of \(S\)) and high (around 38 nm⁻¹). The peak and high bands use 40 vectors drawn at random from their shells, and all band values below refer to these vectors; the full shells give \(S=1.72\) and 0.79 instead of 1.95 and 0.92. Other networks built in the same way have their maximum at 23.5–24.5 nm⁻¹ and a low-band \(S\) of 0.26 to 0.44.

The table gives band averages over 1000 occupations. The last two columns include the interaction of Proposition 4 with an assumed \(|w|=10\) meV and cations frozen in at 600 K, where \(k_BT=51.7\) meV. They were sampled by heat-bath Monte Carlo on the same network. Standard errors are 0.001 to 0.003.

| Band | \(S\) | random | \(w>0\) | \(w<0\) |
|---|---|---|---|---|
| low | 0.30 | 0.238 | 0.187 | 0.334 |
| peak | 1.95 | 0.238 | 0.233 | 0.250 |
| high | 0.92 | 0.238 | 0.242 | 0.239 |

The network factor changes by about a factor of six between the first two bands, while the random column does not follow it. Its entries lie below 0.24 by 1.1 to 1.4 standard errors, which is compatible with sampling scatter.

Among these bands, interactions act mainly in the low one. There \(g=6.2\), and for \(w>0\) Proposition 4 gives

\[
0.24\left[1-\frac{10}{51.7}\times0.24\times6.2\right]\approx0.171 .
\]

The sampled value is 0.187, so the first-order formula overstates the drop. Relative to 0.24, the sampled changes are −22 % for \(w>0\) and +39 % for \(w<0\). At the peak \(g\) is only 0.68 and the changes are −3 % and +4 %. To first order, a 10 % change in the low band needs \(|w|=0.1\times51.7/(0.24\times6.2)\approx3.5\) meV; at the peak the same formula gives about 32 meV, which is too strong for a first-order estimate, because the correction in the low band would then be about 90 %. Of the three bands, the low one responds most strongly per wavevector. It holds only 13 wavevectors in this box, however, so one sample leaves a scatter of about \(1/\sqrt{13}\approx28\) %, and several samples must be averaged to resolve a change of 22 %. The mean In fraction drifted by at most 0.0025 in the interacting runs, and deviations were taken from the drifted mean.

A rise at small \(q\) does not by itself prove clustering by attraction. Let sites with more neighbours than the median favour In by 0.1 in probability and the others disfavour it by 0.1, then shift all probabilities to keep the mean at 0.6. This leaves \(\sigma_p=0.096\). Proposition 3 gives 0.276 in the low band, 15 % above the baseline, without any interaction between cations; other networks built in the same way give 0.255 to 0.288. The incoherent part is \(0.24-0.096^2\approx0.2308\), so the coherent part is \(0.2764-0.2308\approx0.046\), about five times the \(\sigma_p^2=0.009\) expected if the preferences were uncorrelated in space. The favoured sites of this network are therefore themselves grouped on that length scale.

For the size effect, an assumed push of \(a=0.010\) nm gives an rms displacement of 0.014 nm. With 400 of the random occupations kept the same before and after displacement, \(S_{cc}\) moved by −0.0024 ± 0.0005 at the peak, a 1 % change, and by no resolvable amount in the other bands. \(S_{NC}\) became −0.023, −0.017 and +0.025 in the low, peak and high bands. This matters more than the small change in \(S_{cc}\) suggests, because the intensity contains the cross term \(2\bar b\,\Delta b\,S_{NC}\). An analysis that uses the number structure factor of the displaced positions, \(S_{NN}=\langle|\rho_{\mathbf q}|^2\rangle/N\), but sets \(S_{NC}=0\) misjudges \(S_{cc}\) by \((2\bar b/\Delta b)S_{NC}\). For amplitudes proportional to the atomic numbers 49 and 31, \(2\bar b/\Delta b\approx4.6\), and the errors are about −0.11, −0.08 and +0.12 in the three bands, a third to a half of 0.24. If the bare \(S\) is used in place of \(S_{NN}\), their difference, which is of second order in \(a\), adds a further error with weight \((\bar b/\Delta b)^2\approx5.4\). At the peak \(S_{NN}-S\approx-0.045\), so this error is about −0.24, as large as \(S_{cc}\) itself; in the low and high bands it is only about +0.015 and +0.03.

Thermal motion changes \(S_{cc}\) and \(S_{NC}\) less. If independent vibrations multiply the mean phase of A and B by real factors \(W_A\) and \(W_B\), then \(\langle\delta_je^{-i\mathbf q\cdot\mathbf v_j}\rangle=s(W_A-W_B)\), where \(\mathbf v_j\) is the vibrational displacement. The terms with \(i=j\) still give \(s\), and those with \(i\ne j\) add \(s^2(W_A-W_B)^2[S(\mathbf q)-1]\). For assumed rms amplitudes at the temperature of use of 0.010 nm (In) and 0.012 nm (Ga) along \(\mathbf q\), Gaussian motion gives factors 0.968 and 0.954 at the peak, and a shift of \(S_{cc}\) of only \(1\times10^{-5}\). The number-concentration term responds at first order: it becomes \(s\bar W(W_A-W_B)[S(\mathbf q)-1]\approx0.003\) at the peak, with \(\bar W=cW_A+(1-c)W_B\), which is still well below the size effect. The number term, however, becomes \(S_{NN}=1+\bar W^2[S(\mathbf q)-1]\). At the peak this is 0.07 below \(S\), so an analysis that keeps the static \(S\) would underestimate \(S_{cc}\) by about \(5.4\times0.07\approx0.38\), more than \(S_{cc}\) itself.

A 2 nm wide electron probe through a 40 nm film of this density covers \(30\times\pi\times1^2\times40\approx3770\) cations. With the peak value of \(S\), using the sample's own concentration lowers the result by \(1.95/3770\approx0.05\,\%\), against 0.4 % in the 480-site box. The shape term of a sharp-edged cylinder adds little at the peak, but for wavevectors in the film plane near 3 and 5 nm⁻¹ it raises the correction to about 6 % and 2 %. The scatter at a single wavevector remains about 100 % in both. These estimates assume single scattering, which is not assured for electrons in a film of this thickness.

Set beside a real film, the model has clear limits. It contains no oxygen and no bonding, and its broad main peak, at 23.5 to 25.5 nm⁻¹ depending on the network, lies above the diffuse maximum of amorphous indium-based oxides, which is at roughly 22 nm⁻¹. Its coordination of 7.9 within 0.40 nm is close to the count for a uniform density, whereas a cation in crystalline In₂O₃, at nearly the same cation density, has 12 cation neighbours in that range; the small-\(q\) value of \(g\), and with it the sensitivity to \(w\), follows this number. In the oxide, Ga is the smaller cation and tends to bind fewer oxygen neighbours than In, so equal site probabilities and occupation-independent positions are both idealizations. On this network, in the three bands, and with the strengths assumed here, these two failures move \(S_{cc}\) by up to 15 % and about 1 % (the second also changes the intensity through \(S_{NC}\) and \(S_{NN}\)), and a pair energy of 10 meV moves it by up to 39 %. These are sensitivities of the model, not predictions for a given film. A film that also contains zinc has three cation species and needs more than one concentration variable.
